\section{Diffusion and thermal diffusion in the Lorentz gas}

A light trace gas among heavy scatterers has a kinetic equation that can be solved in closed form at first order in the gradients. This appendix derives the diffusion coefficient $D$ and the thermal diffusion factor $\alpha_T$ from that solution, and compares $D$ with its first Sonine value.

\subsection{Premises and conventions}

The trace molecules have mass $m$, number density $n$ and velocity distribution $f(\mathbf r,\mathbf v)$, with $v=|\mathbf v|$. The scatterers have number density $N$. The premises are:
\begin{enumerate}
\item The scatterers are at rest and infinitely heavy. Collisions are elastic, so they turn $\mathbf v$ and keep $v$.
\item Collisions between trace molecules are left out, and $n\ll N$. The mole fraction is then $x=n/N$ to leading order.
\item The state is steady, no external force acts, and the gradients are weak enough to keep first-order terms alone.
\item The isotropic part of $f$ is the Maxwellian at the local gas temperature $T$,
\begin{equation}
f_0=n\left(\frac{m}{2\pi k_BT}\right)^{3/2}\exp\left(-\frac{mv^2}{2k_BT}\right).
\label{eq:maxwell}
\end{equation}
This is a separate premise, because elastic scattering from fixed centres leaves every isotropic distribution unchanged.
\item The pressure $p=Nk_BT$ is uniform.
\end{enumerate}
Angle brackets denote averages over $f_0/n$. The flux $\mathbf J$ is measured relative to the scatterers. The coefficients are defined by
\begin{equation}
\mathbf J=-ND\left(\nabla x-\alpha_T\,x\,\nabla\ln T\right),
\label{eq:def}
\end{equation}
so that a positive $\alpha_T$ drives the light species towards the hot side.

\subsection{Solution of the kinetic equation}

Let $\sigma(v,\chi)$ be the differential cross section for deflection by the angle $\chi$. The Boltzmann equation is
\begin{equation}
\mathbf v\cdot\nabla f=C[f],\qquad
C[f]=Nv\int\sigma(v,\chi)\left[f(\mathbf v')-f(\mathbf v)\right]d\Omega',
\label{eq:boltzmann}
\end{equation}
with $|\mathbf v'|=v$. Write $f=f_0+f_1$, where $f_1$ is of first order in the gradients. Since $f_0$ is isotropic, $C[f_0]=0$. The term $\mathbf v\cdot\nabla f_1$ is of second order and drops out, which leaves
\begin{equation}
\mathbf v\cdot\nabla f_0=C[f_1].
\label{eq:first}
\end{equation}

The left side is a vector function of $v$ contracted with $\mathbf v$, so try $f_1=\mathbf v\cdot\mathbf A(v)$. In the integral over $\mathbf v'$ the components perpendicular to $\mathbf v$ cancel over the azimuth, and the parallel component is $v\cos\chi$. Hence
\begin{equation}
\int\sigma\,(\mathbf v'-\mathbf v)\,d\Omega'=-Q^{(1)}(v)\,\mathbf v,\qquad
Q^{(1)}(v)=2\pi\int_0^\pi\sigma(v,\chi)(1-\cos\chi)\sin\chi\,d\chi .
\label{eq:q1}
\end{equation}
Here $Q^{(1)}$ is the momentum-transfer cross section. Equation \eqref{eq:q1} gives $C[f_1]=-NvQ^{(1)}f_1$, and \eqref{eq:first} yields
\begin{equation}
f_1=-\frac{\mathbf v\cdot\nabla f_0}{NvQ^{(1)}(v)} .
\label{eq:f1}
\end{equation}

This solution is unique when $\sigma>0$ at all angles. The difference $h$ of two solutions obeys $C[h]=0$. Multiplying by $h$, integrating over directions and using the symmetry of $\sigma$ under exchange of $\mathbf v$ and $\mathbf v'$ gives
\begin{equation}
0=\int h\,C[h]\,d\Omega=-\frac{Nv}{2}\iint\sigma\,(h'-h)^2\,d\Omega\,d\Omega' .
\end{equation}
So $h$ is isotropic, and premise 4 sets it to zero.

\subsection{Flux and diffusion coefficient}

For any function $g(v)$, isotropy gives $\int\mathbf v\,(\mathbf v\cdot\mathbf a)\,g\,d^3v=\frac13\mathbf a\int v^2g\,d^3v$. With \eqref{eq:f1} the flux is
\begin{equation}
\mathbf J=\int\mathbf v f_1\,d^3v
=-\frac{1}{3N}\int\frac{v}{Q^{(1)}(v)}\nabla f_0\,d^3v
=-\frac{1}{3N}\nabla\left(n\left\langle\frac{v}{Q^{(1)}}\right\rangle\right).
\label{eq:flux}
\end{equation}
The last step holds because $v/Q^{(1)}(v)$ does not depend on position. The factor $1/N$ stays outside the gradient.

At uniform $T$, premise 5 makes $N$ uniform, so $\nabla n=N\nabla x$. Comparison with \eqref{eq:def} gives
\begin{equation}
D=\frac{1}{3N}\left\langle\frac{v}{Q^{(1)}(v)}\right\rangle .
\label{eq:D}
\end{equation}

For rigid spheres whose centres are a distance $d$ apart at contact, the impact parameter is $b=d\cos(\chi/2)$. Then $\sigma=(b/\sin\chi)|db/d\chi|=d^2/4$, and \eqref{eq:q1} gives $Q^{(1)}=\pi d^2$. With $\langle v\rangle=\sqrt{8k_BT/(\pi m)}$,
\begin{equation}
D=\frac{1}{3\pi Nd^2}\sqrt{\frac{8k_BT}{\pi m}} .
\label{eq:Drs}
\end{equation}

\subsection{Comparison with the first Sonine value}

The first Sonine approximation keeps the lowest polynomial, a constant, in the expansion of $f_1/(f_0\,\mathbf v)$. Thus $f_1=f_0\,\mathbf a\cdot\mathbf v$ with $\mathbf a$ independent of $v$, and $\mathbf a$ is fixed by the $\mathbf v$ moment of \eqref{eq:first}. At uniform $T$, using $\langle v^2\rangle=3k_BT/m$, this moment reads
\begin{equation}
\frac{k_BT}{m}\nabla n=-\frac{Nn}{3}\left\langle v^3Q^{(1)}\right\rangle\mathbf a .
\end{equation}
The flux is $\mathbf J=n(k_BT/m)\mathbf a$, so
\begin{equation}
D_1=\frac{3(k_BT/m)^2}{N\langle v^3Q^{(1)}\rangle},\qquad
\frac{D}{D_1}=\frac{\langle v/Q^{(1)}\rangle\,\langle v^3Q^{(1)}\rangle}{9(k_BT/m)^2}.
\label{eq:ratio}
\end{equation}
The Cauchy--Schwarz inequality applied to $\langle v^2\rangle=\langle(v/Q^{(1)})^{1/2}(v^3Q^{(1)})^{1/2}\rangle$ shows that $D\ge D_1$.

The Maxwellian moments follow from \eqref{eq:maxwell} by the substitution $w^2=mv^2/(2k_BT)$:
\begin{equation}
\langle v^k\rangle=\frac{2}{\sqrt\pi}\,\Gamma\left(\frac{k+3}{2}\right)\left(\frac{2k_BT}{m}\right)^{k/2}.
\label{eq:moments}
\end{equation}
For rigid spheres $Q^{(1)}$ cancels in \eqref{eq:ratio}, and
\begin{equation}
\frac{D}{D_1}=\frac{\langle v\rangle\langle v^3\rangle}{9(k_BT/m)^2}
=\frac19\cdot\frac{2}{\sqrt\pi}\cdot\frac{4}{\sqrt\pi}\cdot 2^2=\frac{32}{9\pi},
\end{equation}
which is 1.132.

\subsection{Thermal diffusion factor}

Now let $T$ vary. Since $n=xp/(k_BT)$ with $p$ uniform,
\begin{equation}
\nabla n=N\nabla x-n\nabla\ln T .
\end{equation}
Define $s=d\ln\langle v/Q^{(1)}\rangle/d\ln T$. Expanding the gradient in \eqref{eq:flux} and using \eqref{eq:D},
\begin{equation}
\mathbf J=-D\left(\nabla n+s\,n\nabla\ln T\right)
=-ND\left[\nabla x-(1-s)\,x\nabla\ln T\right].
\end{equation}
Comparison with \eqref{eq:def} gives
\begin{equation}
\alpha_T=1-\frac{d\ln\langle v/Q^{(1)}\rangle}{d\ln T}.
\label{eq:alpha}
\end{equation}

Consider a repulsive force $K/r^\nu$ with $\nu>2$, for which the integral for $Q^{(1)}$ converges at large impact parameters. Measure lengths in units of $r_0=[K/(mv^2)]^{1/(\nu-1)}$ and times in units of $r_0/v$. The equation of motion then contains neither $K$, $m$ nor $v$, and the initial speed is 1. The deflection angle therefore depends on $b/r_0$ and $\nu$ alone, and
\begin{equation}
Q^{(1)}=2\pi\int_0^\infty(1-\cos\chi)\,b\,db\;\propto\;r_0^2\;\propto\;v^{-4/(\nu-1)} .
\end{equation}
It follows from \eqref{eq:moments} with $k=1+4/(\nu-1)$ that $\langle v/Q^{(1)}\rangle\propto T^{1/2+2/(\nu-1)}$. Equation \eqref{eq:alpha} becomes
\begin{equation}
\alpha_T=\frac12-\frac{2}{\nu-1}=\frac{\nu-5}{2(\nu-1)} .
\label{eq:alphanu}
\end{equation}
The factor is positive for $\nu>5$, zero for $\nu=5$ and negative for $2<\nu<5$. For rigid spheres $Q^{(1)}$ is constant, $s=1/2$ and $\alpha_T=1/2$, which is also the limit of \eqref{eq:alphanu} for $\nu\to\infty$.

\subsection{Steady state without flux}

Setting $\mathbf J=0$ in \eqref{eq:def} gives $\nabla\ln x=\alpha_T\nabla\ln T$. For constant $\alpha_T$, integration from the cold side (c) to the hot side (h) yields
\begin{equation}
\frac{x_h}{x_c}=\left(\frac{T_h}{T_c}\right)^{\alpha_T},
\label{eq:separation}
\end{equation}
whatever the temperature profile between them. For $\alpha_T>0$ the light species is enriched on the hot side.

For rigid spheres this state has $n\propto x/T\propto T^{-1/2}$. With $T$ rising along $z$, $\theta$ the angle between $\mathbf v$ and the $z$ axis, and $\lambda=1/(N\pi d^2)$ the mean free path, \eqref{eq:f1} becomes
\begin{equation}
\frac{f_1}{f_0}=-\lambda\cos\theta\,(w^2-2)\,\frac{d\ln T}{dz} .
\label{eq:distortion}
\end{equation}
Molecules with $w^2>2$ carry a net flux towards the cold side and slower ones towards the hot side. The two fluxes cancel, since $\int_0^\infty w^3(w^2-2)e^{-w^2}dw=0$.

\subsection{Illustration: hydrogen in a process gas}

Take a trace of H$_2$ (mass 2.016 amu) in SF$_6$ (mass 146.06 amu) between two parallel plates of a process chamber. The plates are 20 mm apart and held at 300 K and 600 K, and the pressure is 1000 Pa. The gas is modelled as a rigid-sphere Lorentz gas with an assumed contact distance $d=$ 0.4 nm. The mass ratio $m/M$, with $M$ the scatterer mass, is 0.0138; the model replaces it by zero. No trace gas enters or leaves through the plates, and the scatterers do not flow.

Equation \eqref{eq:Drs} gives $D=$ 48.8 cm$^2$/s at the cold plate and 138 cm$^2$/s at the hot plate. Their ratio is $(T_h/T_c)^{3/2}$, because $\langle v\rangle\propto T^{1/2}$ and $1/N\propto T$.

For a linear temperature profile, $\lambda\,d\ln T/dz$ is the same at every height, since $\lambda\propto T$. Its value is 4.12 × 10⁻⁴, below one thousandth, so the prefactor in \eqref{eq:distortion} is small, as premise 3 requires.

With $\alpha_T=1/2$, \eqref{eq:separation} gives
\begin{equation}
\frac{x_h}{x_c}=\sqrt{\frac{T_h}{T_c}},
\end{equation}
which equals 1.41. A hydrogen mole fraction of 0.01 at the cold plate is accompanied by 0.0141 at the hot plate. The number density of hydrogen nevertheless falls towards the hot plate, by the factor $n_h/n_c=$ 0.707, because the total density falls as $1/T$. In this model the light gas is thus enriched in mole fraction, though not in number density, at the hot plate.